\section{The model and the result}

A quantum dot holding an odd number of electrons can conduct as well as an open single-mode channel, even though its charging energy opposes adding or removing an electron. The conductance at zero temperature is fixed by two things: the balance of the two tunnel barriers and the mean number of electrons of each spin on the dot. This tutorial derives that statement twice, lists the premises of each derivation, and applies the result to a model of a symmetric GaAs dot at 0.015 K.

The model keeps one orbital level of the dot. Its electrons have spin $\sigma=\uparrow,\downarrow$ and level energies $\varepsilon_\sigma$, which are equal at magnetic field $B=0$. A second electron on the level costs the extra charging energy $U\ge 0$. The leads $\alpha=L,R$ hold electrons that do not interact with one another. The Hamiltonian is
\begin{equation}
H=\sum_\sigma \varepsilon_\sigma \hat n_\sigma+U\hat n_\uparrow \hat n_\downarrow+\sum_{\alpha k\sigma}\left[\varepsilon_k c^\dagger_{\alpha k\sigma}c_{\alpha k\sigma}+V_\alpha\left(c^\dagger_{\alpha k\sigma}d_\sigma+d^\dagger_\sigma c_{\alpha k\sigma}\right)\right],
\label{eq:H}
\end{equation}
with $\hat n_\sigma=d^\dagger_\sigma d_\sigma$ and real $V_\alpha$. Energies are measured from the Fermi energy of the leads at zero bias. Both leads have the same constant density of states $\nu$ per spin, in a band from $-D$ to $D$ with $D\to\infty$. This is the wide-band limit. The tunnel widths are
\begin{equation}
\Gamma_\alpha=2\pi\nu V_\alpha^2,\qquad \Gamma=\Gamma_L+\Gamma_R .
\end{equation}
The elementary charge is $e>0$, and current is counted as $e$ times the flow of electrons from left to right. The mean occupation is $n_\sigma=\langle\hat n_\sigma\rangle$, a number between 0 and 1.

The result for temperature $T=0$ and vanishing bias is
\begin{equation}
G=\frac{e^2}{h}\,\frac{4\Gamma_L\Gamma_R}{(\Gamma_L+\Gamma_R)^2}\sum_\sigma\sin^2(\pi n_\sigma).
\label{eq:main}
\end{equation}
At $B=0$ the two occupations are equal. With $n=n_\uparrow+n_\downarrow$ the formula becomes
\begin{equation}
G=G_0\sin^2\!\left(\frac{\pi n}{2}\right),\qquad G_0=\frac{2e^2}{h}\,\frac{4\Gamma_L\Gamma_R}{(\Gamma_L+\Gamma_R)^2}.
\label{eq:valley}
\end{equation}
The conductance therefore reaches $G_0$ where $n=1$. This is the unitary limit. The charging energy enters through the occupations alone.

\subsection*{Why the valley centre has $n=1$ for every $U$}

Exchange electrons and holes by replacing $d_\sigma\to d^\dagger_\sigma$ and $c_{\alpha k\sigma}\to -c^\dagger_{\alpha k'\sigma}$, where $k'$ is the lead state with $\varepsilon_{k'}=-\varepsilon_k$. The tunnelling term keeps its form, and so does the symmetric band. The dot term changes according to
\begin{equation}
\sum_\sigma\varepsilon_\sigma(1-\hat n_\sigma)+U(1-\hat n_\uparrow)(1-\hat n_\downarrow)
=\text{const}-\sum_\sigma(\varepsilon_\sigma+U)\hat n_\sigma+U\hat n_\uparrow\hat n_\downarrow .
\end{equation}
If $\varepsilon_\uparrow=\varepsilon_\downarrow=-U/2$, the Hamiltonian is mapped onto itself up to a constant, while $n_\sigma$ is mapped onto $1-n_\sigma$. For a unique ground state this requires $n_\sigma=1/2$. The point $\varepsilon_\sigma=-U/2$ is the centre of the odd valley, and there $G=G_0$ for every $U$. Elsewhere in the valley, equation (\ref{eq:valley}) gives the conductance from the actual value of $n$.

\section{First derivation: Green functions}

The plan is to express the current through the spectrum of the dot, evaluate that spectrum at the Fermi energy, and then relate the same quantity to the occupation.

\subsection*{Step 1: from current to spectrum}

Let $G^r_\sigma(\omega)$ and $G^a_\sigma(\omega)$ be the retarded and advanced Green functions of the dot level, and $G^<_\sigma(\omega)$ its lesser function. For non-interacting leads, the Meir--Wingreen formula gives the current from lead $\alpha$ into the dot:
\begin{equation}
I_\alpha=\frac{ie}{h}\,\Gamma_\alpha\sum_\sigma\int d\omega\,\left\{f_\alpha\left[G^r_\sigma-G^a_\sigma\right]+G^<_\sigma\right\},
\end{equation}
where $f_\alpha$ is the Fermi function of the lead. In a steady state $I_L=-I_R=I$, so the current can also be written as $I=(\Gamma_R I_L-\Gamma_L I_R)/\Gamma$. In this combination the lesser function cancels. With $G^r_\sigma-G^a_\sigma=2i\,\mathrm{Im}\,G^r_\sigma$,
\begin{equation}
I=\frac{e}{h}\,\frac{\Gamma_L\Gamma_R}{\Gamma}\sum_\sigma\int d\omega\,(f_L-f_R)\left[-2\,\mathrm{Im}\,G^r_\sigma(\omega)\right].
\end{equation}
For a small bias $V$ the difference $f_L-f_R$ is already of first order in $V$. The Green function may then be taken at equilibrium. At $T=0$ the difference becomes $eV\delta(\omega)$, and
\begin{equation}
G=\frac{e^2}{h}\,\frac{\Gamma_L\Gamma_R}{\Gamma}\sum_\sigma\left[-2\,\mathrm{Im}\,G^r_\sigma(0)\right].
\label{eq:Gspec}
\end{equation}

\subsection*{Step 2: the spectrum at the Fermi energy}

In the wide-band limit, tunnelling adds $-i\Gamma/2$ to the level energy. The charging energy adds a self-energy $\Sigma_\sigma(\omega)$. Hence
\begin{equation}
G^r_\sigma(\omega)=\frac{1}{\omega-\varepsilon_\sigma-\Sigma_\sigma(\omega)+i\Gamma/2}.
\label{eq:Gr}
\end{equation}
The imaginary part of $\Sigma_\sigma$ describes inelastic decay. In lowest order, an electron with energy $\omega>0$ above a filled Fermi sea decays into two electrons and one hole. Two of the three final energies can be chosen freely, as long as they are positive and their sum is below $\omega$. The available area is $\omega^2/2$, which vanishes at the Fermi energy. The premise of a local Fermi liquid is that this restriction holds to all orders in $U$, so that $\mathrm{Im}\,\Sigma_\sigma(0)=0$.

Define the shifted level $\tilde\varepsilon_\sigma=\varepsilon_\sigma+\Sigma_\sigma(0)$, which is real, and an angle $\delta_\sigma$ between 0 and $\pi$ by
\begin{equation}
\cot\delta_\sigma=\frac{2\tilde\varepsilon_\sigma}{\Gamma}.
\label{eq:delta}
\end{equation}
Then
\begin{equation}
-2\,\mathrm{Im}\,G^r_\sigma(0)=\frac{\Gamma}{\tilde\varepsilon_\sigma^2+\Gamma^2/4}=\frac{4}{\Gamma}\sin^2\delta_\sigma .
\label{eq:sin}
\end{equation}
It remains to show that $\delta_\sigma=\pi n_\sigma$.

\subsection*{Step 3: from spectrum to occupation}

At $T=0$ all spectral weight below the Fermi energy is filled:
\begin{equation}
n_\sigma=-\frac{1}{\pi}\,\mathrm{Im}\int_{-\infty}^{0}d\omega\,G^r_\sigma(\omega).
\end{equation}
Differentiating the logarithm of $1/G^r_\sigma$ in equation (\ref{eq:Gr}) gives $G^r_\sigma(1-\Sigma'_\sigma)$, where the prime denotes the derivative with respect to frequency. The occupation therefore splits into two terms:
\begin{equation}
n_\sigma=-\frac{1}{\pi}\,\mathrm{Im}\left[\ln\frac{1}{G^r_\sigma}\right]_{-\infty}^{0}+J_\sigma,\qquad
J_\sigma=-\frac{1}{\pi}\,\mathrm{Im}\int_{-\infty}^{0}d\omega\,G^r_\sigma\Sigma'_\sigma .
\label{eq:split}
\end{equation}
The imaginary part of the logarithm is the angle of the complex number $1/G^r_\sigma$. Causality requires $\mathrm{Im}\,\Sigma_\sigma\le 0$, so $1/G^r_\sigma$ stays in the upper half plane and its angle stays between 0 and $\pi$. The angle is $\pi$ at $\omega\to-\infty$. At $\omega=0$ the number is $-\tilde\varepsilon_\sigma+i\Gamma/2$, whose angle is $\pi-\delta_\sigma$ by equation (\ref{eq:delta}). The first term of equation (\ref{eq:split}) is thus $\delta_\sigma/\pi$.

\subsection*{Step 4: the remaining integral vanishes}

The functions in $J_\sigma$ are analytic in the upper half plane, and $G_\sigma\Sigma'_\sigma$ falls off as the third inverse power of frequency. The path along the negative real axis can therefore be turned onto the positive imaginary axis. Values at complex conjugate frequencies are complex conjugates, so the result can be written over the whole imaginary axis:
\begin{equation}
J_\sigma=\frac{1}{2\pi}\int_{-\infty}^{\infty}dy\,G_\sigma(iy)\,\Sigma'_\sigma(iy)
=\frac{1}{2\pi i}\int_{-\infty}^{\infty}dy\,G_\sigma(iy)\,\frac{d\Sigma_\sigma(iy)}{dy}.
\end{equation}
Now use the Luttinger--Ward functional $\Phi[G]$, the sum of closed skeleton diagrams. Its variation with respect to $G_\sigma(iy)$ is proportional to $\Sigma_\sigma(iy)$. The interaction $U\hat n_\uparrow\hat n_\downarrow$ has one incoming and one outgoing line of each spin. If the frequencies of all lines of spin $\sigma$ are shifted by the same amount, the frequency transferred at each interaction is unchanged. Since the integrals run over all frequencies, $\Phi$ is unchanged too. To first order in the shift,
\begin{equation}
0=\int_{y=-\infty}^{y=\infty}\Sigma_\sigma(iy)\,dG_\sigma(iy).
\end{equation}
The function $G_\sigma$ jumps at $y=0$, because the tunnelling term changes sign there, and the integral includes that jump. The self-energy is continuous at $y=0$ because $\mathrm{Im}\,\Sigma_\sigma(0)=0$. Integration by parts is then allowed. The boundary terms vanish with $G_\sigma$ at infinity, and $J_\sigma=0$ follows.

Equation (\ref{eq:split}) now reads
\begin{equation}
\delta_\sigma=\pi n_\sigma ,
\label{eq:friedel}
\end{equation}
which is the Friedel sum rule. Inserting equations (\ref{eq:sin}) and (\ref{eq:friedel}) into equation (\ref{eq:Gspec}) gives equation (\ref{eq:main}).

At the valley centre $n_\sigma=1/2$, so $\cot\delta_\sigma=0$ and $\tilde\varepsilon_\sigma=0$. The bare level lies $U/2$ below the Fermi energy, and the self-energy lifts the shifted level back to it.

\section{Second derivation: scattering and level counting}

The second route uses neither Green functions nor diagrams. It treats the dot as an elastic scatterer for electrons at the Fermi energy. The scattering phase then follows from the energy needed to add one electron to a long but finite lead.

\subsection*{Step 1: one channel scatters, the other does not}

The dot couples to one combination of the two leads. Call it the even channel:
\begin{equation}
c_{e}=\frac{V_Lc_{L}+V_Rc_{R}}{\sqrt{V_L^2+V_R^2}},\qquad
c_{o}=\frac{-V_Rc_{L}+V_Lc_{R}}{\sqrt{V_L^2+V_R^2}} .
\end{equation}
The labels $k\sigma$ are suppressed. The odd channel $c_o$ does not touch the dot. At $T=0$ an electron at the Fermi energy has no energy to leave behind, and the premise of a unique, Fermi-liquid ground state excludes a spin flip. The electron can then acquire no more than a phase. Without the dot each channel is fully reflected, and this reflection is assigned the amplitude 1. With the dot the even channel is reflected with amplitude $e^{2i\delta_\sigma}$.

Transforming back to the left and right leads gives the transmission amplitude
\begin{equation}
t_\sigma=\frac{V_LV_R}{V_L^2+V_R^2}\left(e^{2i\delta_\sigma}-1\right).
\end{equation}
Since $|e^{2i\delta_\sigma}-1|^2=4\sin^2\delta_\sigma$ and $\Gamma_\alpha\propto V_\alpha^2$,
\begin{equation}
|t_\sigma|^2=\frac{4\Gamma_L\Gamma_R}{(\Gamma_L+\Gamma_R)^2}\sin^2\delta_\sigma .
\label{eq:trans}
\end{equation}
The Landauer formula for elastic transmission, $G=(e^2/h)\sum_\sigma|t_\sigma|^2$, turns this into a conductance. The phase still has to be found.

\subsection*{Step 2: the phase shifts the levels of a finite lead}

Let the even channel end at a wall at distance $\ell$ from the dot. Near the Fermi energy the electrons have velocity $v$. The incoming and reflected waves combine into a standing wave proportional to $\cos(kx+\delta_\sigma)$, and the wall requires
\begin{equation}
k\ell+\delta_\sigma=\pi\left(m-\tfrac12\right),\qquad m\ \text{integer}.
\end{equation}
Without the dot the allowed energies $\varepsilon^{(0)}_m$ have the spacing $\Delta=\pi\hbar v/\ell$. The phase lowers each level near the Fermi energy by a fraction of that spacing:
\begin{equation}
\varepsilon_{m}=\varepsilon^{(0)}_m-\frac{\delta_\sigma}{\pi}\,\Delta .
\label{eq:shift}
\end{equation}
Terms of order $1/\ell^2$ have been dropped.

\subsection*{Step 3: the same level from the ground-state energy}

The numbers $N_\uparrow$ and $N_\downarrow$ of electrons in the dot and the even channel together are conserved. Write the ground-state energy as the energy $E_0$ of the empty-dot lead plus a contribution of the dot:
\begin{equation}
E(N_\uparrow,N_\downarrow)=E_0(N_\uparrow)+E_0(N_\downarrow)+F(\mu_\uparrow,\mu_\downarrow)+O(1/\ell).
\end{equation}
Here ``empty-dot lead'' means the lead without the dot, and $\mu_\sigma$ is its Fermi energy when it holds $N_\sigma$ electrons. The remainder is taken to be smooth in the electron densities. Adding one electron of spin $\sigma$ fills the next lead level and raises $\mu_\sigma$ by $\Delta$. The cost is
\begin{equation}
E(N_\sigma+1)-E(N_\sigma)=\varepsilon^{(0)}_{m}+\Delta\,\frac{\partial F}{\partial\mu_\sigma}+O(1/\ell^2).
\end{equation}
The added electron occupies a standing wave at the Fermi energy, so this cost must equal a level of equation (\ref{eq:shift}). The labels $m$ of the two expressions may differ by an integer. Therefore
\begin{equation}
\frac{\delta_\sigma}{\pi}=-\frac{\partial F}{\partial\mu_\sigma}+\text{integer}.
\label{eq:F1}
\end{equation}

\subsection*{Step 4: the energy derivative is the occupation}

Raise all energies of spin-$\sigma$ electrons, on the dot and in the lead, by the same amount. The energies with and without the dot both rise by that amount times $N_\sigma$, so their difference $F$ stays the same. In the wide-band limit the displaced band edges have no effect on $F$, and a flat band looks the same after the shift. It follows that $F$ depends on $\varepsilon_\sigma$ and $\mu_\sigma$ through the difference $\varepsilon_\sigma-\mu_\sigma$. Hence
\begin{equation}
-\frac{\partial F}{\partial\mu_\sigma}=\frac{\partial F}{\partial\varepsilon_\sigma}=\langle\hat n_\sigma\rangle=n_\sigma .
\label{eq:HF}
\end{equation}
The second equality is the Hellmann--Feynman theorem: $\varepsilon_\sigma$ multiplies $\hat n_\sigma$ in the Hamiltonian (\ref{eq:H}), and $E_0$ does not contain $\varepsilon_\sigma$.

Equations (\ref{eq:F1}) and (\ref{eq:HF}) give $\delta_\sigma=\pi n_\sigma$ up to a multiple of $\pi$. Such a multiple leaves $\sin^2\delta_\sigma$ unchanged. Equation (\ref{eq:trans}) and the Landauer formula then reproduce equation (\ref{eq:main}).

\section{What each route assumes}

Both routes share these premises:
\begin{itemize}
\item One dot level couples to both leads, and electrons interact on the dot alone.
\item The leads have a flat density of states and a wide band.
\item The temperature is zero and the bias is vanishingly small.
\item The ground state is unique, and scattering at the Fermi energy is elastic.
\end{itemize}

The Green-function route further assumes that the skeleton-diagram functional exists and describes the actual ground state, and that the self-energy is continuous at the Fermi energy. It fixes $\delta_\sigma$ between 0 and $\pi$.

The scattering route replaces the diagrams by a statement about a finite lead. The energy must have a smooth expansion in $1/\ell$, and the electron added to the ground state must occupy a standing wave with a definite phase. The limit $\ell\to\infty$ is taken at fixed dot parameters, so the level spacing falls below every energy scale of the dot. This route fixes $\delta_\sigma$ up to multiples of $\pi$, which suffices for the conductance.

\section{Application to a symmetric dot}

Take the GaAs dot as the one-level model with $\Gamma_L=\Gamma_R$. Let its Kondo temperature, the scale below which the model scatters electrons elastically, have the assumed value 1 K. At 0.015 K the ratio of the two temperatures is 0.0150, and the model replaces it by zero. At the centre of an odd valley the conductance is then $2e^2/h$, or 7.75 × 10⁻⁵ A/V. The corresponding resistance is 1.29 × 10⁴ V/A.

For unequal occupations let $m_s=n_\uparrow-n_\downarrow$. Equation (\ref{eq:main}) becomes
\begin{equation}
G=\frac{G_0}{2}\left[1-\cos(\pi n)\cos(\pi m_s)\right].
\end{equation}
The table changes one condition at a time. Its occupations and width ratio are assumed.

\begin{center}
\begin{tabular}{lc}
Condition & $G/(2e^2/h)$ \\ \hline
Symmetric, $n=1$, $m_s=0$ & 1 \\
Symmetric, $n=$ 0.9, $m_s=0$ & 0.976 \\
$\Gamma_L/\Gamma_R=$ 3, $n=1$, $m_s=0$ & 0.750 \\
Symmetric, $n_\uparrow=$ 0.7, $n_\downarrow=$ 0.3 & 0.655
\end{tabular}
\end{center}

Now suppose that a reading at $B=0$ gives $g=G/(2e^2/h)=$ 0.9. If $n=1$, the ratio of the larger to the smaller width is
\begin{equation}
r=\frac{1+\sqrt{1-g}}{1-\sqrt{1-g}},
\end{equation}
which equals 1.92. If the barriers are equal instead, the occupation differs from 1 by
\begin{equation}
|n-1|=\frac{2}{\pi}\arccos\sqrt{g},
\end{equation}
which equals 0.205. One reading cannot tell these two causes apart. The gate voltage can: at the valley centre $n=1$, so a shortfall that remains there measures the barrier asymmetry within the model.